\section*{Electron temperature of a heated copper island below one kelvin}

\section*{Question}

A copper island on a crystalline substrate measures $1000\times200\times50$ nm, so its volume is $V=10^{-20}\ \mathrm{m^3}$. Its electrons absorb a steady power $P=1$ pW. They share one temperature $T_e$ and, unless a part says otherwise, lose heat only to the island's lattice, which is held at $T_0=0.1$ K. The electron-phonon coupling is $S=2\times10^{9}\ \mathrm{W\,m^{-3}K^{-5}}$.

Rough typical values, where needed: electron density $8.5\times10^{28}\ \mathrm{m^{-3}}$; electron mean free path 30 nm; longitudinal and transverse sound speeds 4800 and 2300 m/s in the island, 9000 and 5500 m/s in the substrate.

\begin{enumerate}
\item[(a)] For a clean bulk metal with phonons $\omega=cq$, show that the net heat flow from electrons to lattice is $SV(T_e^5-T_0^5)$.
\item[(b)] Find $T_e$, and show that the steady state is unique and stable.
\item[(c)] How sensitive is $T_e$ to $P$, $S$ and $T_0$? Give the limit of weak heating.
\item[(d)] How fast does a small deviation from the steady state decay?
\item[(e)] Suppose that the substrate, not the island's lattice, is held at 0.1 K. Bound the island's phonon temperature and correct $T_e$.
\item[(f)] With the lattice again at 0.1 K, estimate the heat that could leave by microwave photons and by a normal-metal lead.
\item[(g)] Is the fifth-power law secure for this island?
\end{enumerate}

\section*{Model answers}

\subsection*{(a) The fifth power}

Take one isotropic longitudinal phonon branch. A lattice strain shifts the electron energy by a constant $D$ times the strain. Transverse waves change no volume and do not couple in this simple model. In a real metal they can couple in other ways; where their squared matrix element also grows as $q$, they add terms of the same form. In a mode of wavenumber $q$, the zero-point displacement obeys $\rho V\omega^2\langle u^2\rangle=\hbar\omega/2$, where $\rho$ is the mass density. The strain is $q$ times the displacement, so the squared matrix element is
\begin{equation}
|M|^2=D^2q^2\frac{\hbar}{2\rho V\omega}=\frac{D^2\hbar q}{2\rho Vc}.
\end{equation}

Let $f$ be the Fermi function at $T_e$, $E'=E_{\mathbf k+\mathbf q}$, and $N$ the phonon occupation at $T_0$. The golden rule gives the emission rate minus the absorption rate, with a factor 2 for spin:
\begin{equation}
R_q=\frac{2\pi}{\hbar}|M|^2\,2\sum_{\mathbf k}\big\{f(E')[1-f(E)](N+1)-f(E)[1-f(E')]N\big\}\,\delta(E'-E-\hbar\omega).
\end{equation}
Near the Fermi level the density of states $\nu$ (per energy and volume, both spins) and the electron speed $v$ are nearly constant. The sum becomes $V\nu\int dE$ times an average over the cosine $\mu$ between $\mathbf k$ and $\mathbf q$. Since $E'-E=\hbar vq\mu+\hbar^2q^2/2m$, with $c\ll v$ and $q$ far below the Fermi wavenumber, the delta function is satisfied at a small $|\mu|$, inside the range of integration. Therefore
\begin{equation}
\frac12\int_{-1}^{1}\delta(E'-E-\hbar\omega)\,d\mu=\frac{1}{2\hbar vq}.
\end{equation}

For the energy integral, write $a=e^{(E-E_F)/k_BT_e}$ and $b=e^{\hbar\omega/k_BT_e}$, so that $f(E)=1/(a+1)$ and $f(E')=1/(ab+1)$. Then
\begin{align}
f(E)-f(E')&=\frac{a(b-1)}{(a+1)(ab+1)},\\
f(E')[1-f(E)]&=\frac{a}{(a+1)(ab+1)}=n\,[f(E)-f(E')],\\
f(E)[1-f(E')]&=\frac{ab}{(a+1)(ab+1)}=(n+1)[f(E)-f(E')],
\end{align}
where $n=1/(b-1)$ is the Bose function at $T_e$. The curly bracket is thus $[n(N+1)-(n+1)N]\,[f(E)-f(E')]=(n-N)[f(E)-f(E')]$. Two Fermi steps displaced by $\hbar\omega$ enclose the area $\hbar\omega$, so
\begin{equation}
R_q=\frac{2\pi}{\hbar}\,\frac{D^2\hbar q}{2\rho Vc}\,V\nu\,\frac{1}{2\hbar vq}\,\hbar\omega\,(n-N)=\alpha\,\omega\,(n-N),\qquad \alpha=\frac{\pi D^2\nu}{2\rho cv}.
\end{equation}
The two factors of $q$ have cancelled. Each phonon carries $\hbar\omega$, and the branch has $V\omega^2d\omega/(2\pi^2c^3)$ modes in $d\omega$. At these temperatures the upper limit of the phonon spectrum can be put at infinity:
\begin{equation}
\dot Q=\frac{V\hbar\alpha}{2\pi^2c^3}\int_0^\infty\omega^4\,[n(\omega,T_e)-n(\omega,T_0)]\,d\omega .
\end{equation}
With $x=\hbar\omega/k_BT$, each term contains
\begin{equation}
\int_0^\infty\frac{x^4dx}{e^x-1}=\sum_{j=1}^\infty\int_0^\infty x^4e^{-jx}dx=\sum_{j=1}^\infty\frac{24}{j^5}=24\,\zeta(5),
\end{equation}
multiplied by $(k_BT/\hbar)^5$. Hence
\begin{equation}
\dot Q=SV(T_e^5-T_0^5),\qquad S=\frac{12\,\zeta(5)\,\alpha k_B^5}{\pi^2\hbar^4c^3}.
\end{equation}
The derivation supplies the exponent, not the size. With the free-electron value $D=2E_F/3$ and copper's mass density, this formula gives $S\approx7\times10^{7}\ \mathrm{W\,m^{-3}K^{-5}}$, about 30 times below the value in the question. The simple longitudinal model therefore does not account for the coupling in copper, and the value of $S$ is taken from the question.

\subsection*{(b) The steady state}

With heat capacity $C$, energy conservation reads
\begin{equation}
C\frac{dT_e}{dt}=P-SV(T_e^5-T_0^5).
\end{equation}
The loss is zero at $T_e=T_0$ and rises without limit as $T_e$ grows, so it equals $P$ at one temperature. Below that temperature the right side is positive and the electrons warm; above it they cool. The state is therefore stable. Setting the right side to zero gives
\begin{equation}
T_e=\left(T_0^5+\frac{P}{SV}\right)^{1/5}.
\end{equation}
Here $SV=2\times10^9\times10^{-20}\ \mathrm{W/K^5}=20\ \mathrm{pW/K^5}$, so $P/(SV)=1/20=0.05\ \mathrm{K^5}$, while $T_0^5=10^{-5}\ \mathrm{K^5}$. Thus
\begin{equation}
T_e=(0.05001)^{1/5}\ \mathrm K=0.549\ \mathrm K,
\end{equation}
or $k_BT_e=47.3\ \mu$eV. The electrons are more than five times hotter than the lattice.

\subsection*{(c) Sensitivity and weak heating}

Differentiating the balance at fixed $S$, $V$ and $T_0$ gives $5T_e^4\,dT_e=dP/(SV)$. Dividing by $5T_e^5$ and using $P/(SV)=T_e^5-T_0^5$,
\begin{equation}
\frac{d\ln T_e}{d\ln P}=\frac{P}{5SVT_e^5}=\frac15\left(1-\frac{T_0^5}{T_e^5}\right)=0.20.
\end{equation}
Only $P/S$ enters, so the sensitivity to $S$ is the negative of this. At fixed $P$, a coupling 20\% lower gives 0.574 K and one 20\% higher gives 0.530 K. Cooling the lattice from 0.1 K to zero would lower $T_e$ by only about $2\times10^{-5}$ K.

The opposite limit is $P\ll SVT_0^5$. Writing $T_e=T_0+\delta$ and keeping first order, $T_e^5-T_0^5\simeq5T_0^4\delta$, so
\begin{equation}
T_e-T_0\simeq\frac{P}{5SVT_0^4}.
\end{equation}
For this island $SVT_0^5=2\times10^{-4}$ pW, which is 5000 times smaller than $P$. The linear formula would give a rise of 100 K and cannot be used.

\subsection*{(d) Relaxation time}

The electrons' thermal energy per volume follows from particles above, and holes below, the Fermi level:
\begin{equation}
u=2\nu(k_BT_e)^2\int_0^\infty\frac{x\,dx}{e^x+1}=2\nu(k_BT_e)^2\,\frac{\pi^2}{12}=\frac{\pi^2}{6}\nu k_B^2T_e^2 .
\end{equation}
Its derivative gives $C=\gamma VT_e$ with $\gamma=\pi^2\nu k_B^2/3$. For free electrons the density $n_e$ varies as $E_F^{3/2}$, so $\nu=dn_e/dE_F=3n_e/(2E_F)$. With $E_F=\hbar^2(3\pi^2n_e)^{2/3}/2m=7.05$ eV, this gives $\gamma=70.8\ \mathrm{J\,m^{-3}K^{-2}}$.

Let $\delta$ now be a small deviation from the steady temperature. The net power vanishes there, so to first order
\begin{equation}
C\dot\delta=-G\delta,\qquad G=5SVT_e^4=9.10\ \mathrm{pW/K}.
\end{equation}
With $C=70.8\times10^{-20}\times0.549=3.89\times10^{-19}$ J/K, the decay time is
\begin{equation}
\tau=\frac CG=\frac{3.89\times10^{-19}}{9.10\times10^{-12}}\ \mathrm s\simeq43\ \mathrm{ns}.
\end{equation}
The measured electronic heat capacity of bulk copper is about 1.4 times the free-electron value, which would lengthen this to about 60 ns; a small evaporated island need not have the bulk value. The steady-state answer applies when the heating changes slowly on this scale.

\subsection*{(e) Warming of the island's phonons}

Let the island's phonons have their own temperature $T_l$, and let them leave only through the base, of area $A=2\times10^{-13}\ \mathrm{m^2}$. In equilibrium, equal energy crosses the boundary each way. The flow out of the island at $T_l$ therefore equals what a substrate at $T_l$ would send in, which is at most the flux striking the boundary from the substrate side.

For one branch of speed $c$ the energy density is
\begin{equation}
u=\frac{(k_BT)^4}{2\pi^2\hbar^3c^3}\int_0^\infty\frac{x^3dx}{e^x-1}=\frac{(k_BT)^4}{2\pi^2\hbar^3c^3}\,\frac{\pi^4}{15}=\frac{\pi^2(k_BT)^4}{30\hbar^3c^3}.
\end{equation}
The flux on a surface is $uc\,\frac12\int_0^1\mu\,d\mu=uc/4$. One longitudinal and two transverse branches give $BT^4$, with
\begin{equation}
B=\frac{\pi^2k_B^4}{120\hbar^3}\left(\frac1{c_L^2}+\frac2{c_T^2}\right)=200\ \mathrm{W\,m^{-2}K^{-4}} .
\end{equation}
If the phonons travel as rays, the transmitted fraction cannot exceed one at any frequency, so the net flow obeys $P\le BA(T_l^4-T_0^4)$, where $T_0$ is now the substrate temperature. Hence
\begin{equation}
T_l\ge\left(T_0^4+\frac{P}{BA}\right)^{1/4}=(0.0001+0.025)^{1/4}\ \mathrm K=0.398\ \mathrm K .
\end{equation}
With this value as the lattice temperature in (b), $T_e\ge0.570$ K, at least 3.7\% above the earlier answer. A less transparent boundary raises both temperatures further. The ray picture needs wavelengths well below the width of the base. At $\hbar\omega=3k_BT_l$ the substrate wavelengths $2\pi c/\omega$ are about 0.2 to 0.4 $\mu$m, no smaller than the island's 200 nm width, so diffraction makes these limits estimates rather than strict bounds. If phonons escape before they reach a common temperature, $T_l$ is not defined and this estimate does not apply. That case is likely at a transparent boundary: even if all of $S$ is assigned to the longitudinal branch, a phonon at the peak of the emitted spectrum travels about 0.4 $\mu$m before an electron absorbs it, far more than the 50 nm thickness. Balancing emission against escape at each frequency, with perfect transmission and one occupation shared by the three branches, gives $T_e\approx0.58$ K, a rise of about 6\% rather than 3.7\%.

\subsection*{(f) Photons and leads}

A single transmission line passes $d\omega/2\pi$ modes per unit time in each direction. If it is perfectly matched and ends at 0.1 K, it carries
\begin{equation}
P_\gamma=\int_0^\infty\frac{d\omega}{2\pi}\hbar\omega\,[n(\omega,T_e)-n(\omega,T_0)]=\frac{\pi k_B^2}{12\hbar}(T_e^2-T_0^2),
\end{equation}
because $\int_0^\infty x\,dx/(e^x-1)=\pi^2/6$. At $T_e=0.549$ K this is 0.138 pW. Solving the balance with this loss included gives 0.534 K, or 2.8\% less than in (b). Imperfect matching reduces the shift.

For a normal lead of length $\ell$, cross-section $a_w$ and conductivity $\sigma$, the Wiedemann--Franz law gives the thermal conductivity $L_0\sigma T$, with $L_0=\pi^2k_B^2/3e^2$. If no heat enters or leaves along the wire, the flow $Q=-L_0\sigma a_wT\,dT/dx$ is constant. Integrating over the length, with $R=\ell/(\sigma a_w)$,
\begin{equation}
QR=L_0\int_{T_0}^{T_e}T\,dT\quad\Rightarrow\quad Q=\frac{L_0}{2R}(T_e^2-T_0^2).
\end{equation}
With $T_e$ fixed at 0.549 K and the far end at 0.1 K, this formula puts the leak below 1\% of $P$ only if $R$ exceeds 356 k$\Omega$.

A real metal wire cannot use that limit. A copper wire 50 nm square, with the 30 nm mean free path, would have to be about 4 cm long to reach this resistance, yet its electrons lose most of their heat to its own phonons within some tens of micrometres. If those phonons are at 0.1 K and $S$ is the same, even a very long wire draws about 8 pW at $T_e=0.549$ K, well above $P$. Such a lead would invalidate the balance in (b) whatever its length.

\subsection*{(g) Validity of the fifth power}

The emitted power has the spectrum $\omega^4n(\omega,T_e)$. Setting the derivative of $x^4/(e^x-1)$ to zero gives $x=4(1-e^{-x})$, so $x=3.92$. The wavelengths $2\pi c/\omega$ at this peak are 107 nm (longitudinal) and 51 nm (transverse). Neither is small compared with the 50 nm thickness, so the bulk mode count in (a) is doubtful.

The calculation also assumed that an electron keeps its direction over many phonon wavelengths, which requires $q$ times the mean free path to be large. It is 1.8 and 3.7 for the two branches, so the clean limit is marginal too. At such values the impurities, which move with the lattice, also couple the electrons to transverse phonons. In Pippard's free-electron treatment that channel outweighs the longitudinal one of (a) for this island, and the local exponent drifts with temperature: it lies between about 4.6 and 5.4 near 0.55 K, depending on branch and screening, and rises toward 6 on cooling.

To see what is at stake, replace the law by $SV\,T_m^{5-p}(T_e^p-T_0^p)$. With a cold lattice, this has the same loss as the original law at $T_m=0.3$ K. At fixed $P$, $p=4$ gives 0.639 K and $p=6$ gives 0.497 K, which are 16\% above and 10\% below the answer in (b). These exponents are illustrations, not predictions for this film. The lesson is that a coupling measured at one temperature should not be carried far from it without knowing the exponent.

The continuous density of states is safe for the electrons: their mean level spacing, with the two spins counted separately, is about $10^{-4}k_BT_e$.

The assumption of a lattice fixed at the bath temperature is also open to doubt, and (e) puts its effect at about 3.7\% or more under the conditions stated there. Taken one at a time, the changes worked out here place $T_e$ between about 0.50 and 0.64 K. This range is not an error bar, since a poorly transmitting boundary or a normal-metal lead could move $T_e$ outside it. The value 0.549 K is the answer to the model as posed. The computed values are collected in the numerical output below.

\section*{Calculated quantities}
\begin{verbatim}
Absorbed power P: 1 pW
Island volume V: 1e-20 m3
Coupling S: 2e+09 W/(m3 K5)
Lattice temperature T0: 0.1 K
Product S V: 20 pW/K5
P/(S V): 0.05 K5
T0^5: 1e-05 K5
Te^5: 0.05001 K5
Electron temperature Te: 0.5493 K
Thermal energy k Te: 47.34 micro-eV
Te if T0 were zero: 0.54928 K
Te with T0 = 0.1 K, more digits: 0.549302 K
Sensitivity d ln Te / d ln P: 0.19996
Te for S 20% lower: 0.5744 K
Te for S 20% higher: 0.5296 K
Thermal conductance G: 9.104 pW/K
Electron density (rough): 8.5e+28 1/m3
Fermi energy, free electrons: 7.05 eV
Heat-capacity coefficient gamma: 70.8 J/(m3 K2)
Heat capacity C: 3.89e-19 J/K
Relaxation time C/G: 42.7 ns
Island length (rough): 1000 nm
Island width (rough): 200 nm
Island thickness (rough): 50 nm
Substrate longitudinal speed (rough): 9000 m/s
Substrate transverse speed (rough): 5500 m/s
Upper bound, boundary coefficient: 200 W/(m2 K4)
Least island phonon temperature: 0.398 K
Te with that phonon temperature: 0.57 K
Change of Te: 3.7 %
Largest one-channel photon power: 0.138 pW
Te with that photon channel: 0.534 K
Change of Te, photon channel: -2.8 %
Lead resistance for 1% heat leak: 356 kohm
Peak of emitted spectrum, hbar w/(k Te): 3.92
Longitudinal sound speed (rough): 4800 m/s
Transverse sound speed (rough): 2300 m/s
Longitudinal phonon wavelength: 107 nm
Transverse phonon wavelength: 51.3 nm
Electron mean free path (rough): 30 nm
q times free path, longitudinal: 1.8
q times free path, transverse: 3.7
Matching temperature of other laws: 0.3 K
Te for fourth-power law: 0.639 K
Te for sixth-power law: 0.497 K
Level spacing / (k Te): 0.00012
\end{verbatim}
